# Conductance fluctuations of a wire longer than its coherence length: a numerical check

```python
# Result under test: a wire made of N = L/L_phi independent coherent segments
# in series has rms conductance fluctuation dG = dG_phi * N**(-3/2), when
# thermal averaging is negligible.
# L: wire length; L_phi: coherence length; dG_phi: rms fluctuation of one segment;
# L_T = sqrt(hbar D/(k_B T)): thermal length; D: diffusion constant.
# Segment conductances are computed from quantum transmission through disordered
# square-lattice strips (hopping = 1, conductance g per spin in units of e^2/h).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)
WIDTH, SEG_LENGTH, ENERGY, DISORDER = 10, 30, 0.5, 1.5
transverse = np.eye(WIDTH, k=1) + np.eye(WIDTH, k=-1)
mode_energy, mode_shape = np.linalg.eigh(transverse)


def transmission(energy, onsite):
    """Total transmission; onsite has shape (samples, length, width)."""
    e = energy - mode_energy
    running = (e - 1j * np.sqrt(np.maximum(4 - e**2, 0))) / 2
    decaying = (e - np.sign(e) * np.sqrt(np.maximum(e**2 - 4, 0))) / 2
    surface = np.where(np.abs(e) < 2, running, decaying)
    sigma = (mode_shape * surface) @ mode_shape.T
    gamma = 1j * (sigma - sigma.conj().T)
    samples, length, width = onsite.shape
    diagonal = np.arange(width)
    base = energy * np.eye(width) - transverse
    green, through = sigma, None
    for j in range(length):
        matrix = np.empty((samples, width, width), dtype=complex)
        matrix[:] = base
        matrix[:, diagonal, diagonal] -= onsite[:, j]
        matrix -= green
        if j == length - 1:
            matrix -= sigma
        green = np.linalg.inv(matrix)
        through = green if through is None else through @ green
    left = gamma @ through @ gamma
    return np.einsum("sij,sij->s", left, through.conj()).real


def random_strips(samples, length):
    return DISORDER * (rng.random((samples, length, WIDTH)) - 0.5)


def chain_conductance(g):
    """Current at unit voltage from current conservation at each inner node."""
    wires, n = g.shape
    if n == 1:
        return g[:, 0]
    laplacian = np.zeros((wires, n - 1, n - 1))
    k = np.arange(n - 1)
    laplacian[:, k, k] = g[:, :-1] + g[:, 1:]
    laplacian[:, k[:-1], k[1:]] = -g[:, 1:-1]
    laplacian[:, k[1:], k[:-1]] = -g[:, 1:-1]
    source = np.zeros((wires, n - 1, 1))
    source[:, 0, 0] = g[:, 0]
    voltage = np.linalg.solve(laplacian, source)
    return g[:, -1] * voltage[:, -1, 0]


# A clean strip must transmit every open channel perfectly.
open_modes = np.abs(ENERGY - mode_energy) < 2
channels = int(open_modes.sum())
clean = transmission(ENERGY, np.zeros((1, SEG_LENGTH, WIDTH)))[0]
assert abs(clean - channels) < 1e-8

# Ensemble of coherent segments.
pool = transmission(ENERGY, random_strips(4000, SEG_LENGTH))
assert pool.min() > 0 and pool.max() < channels
g_mean, g_rms = pool.mean(), pool.std()
relative = g_rms / g_mean
assert 0.25 < g_rms < 0.5  # of order one conductance quantum

# Independent segments joined in series.
numbers = np.array([2, 4, 8, 16, 32])
chain_rms = []
for n in numbers:
    wires = chain_conductance(rng.choice(pool, size=(10000, n)))
    chain_rms.append(wires.std())
chain_rms = np.array(chain_rms)
exponent = np.polyfit(np.log(numbers), np.log(chain_rms), 1)[0]
scaled = chain_rms * numbers**1.5 / g_rms
assert abs(exponent + 1.5) < 0.04
# Linearization leaves corrections of a few times relative**2;
# 0.03 more allows for the finite number of sampled wires.
assert np.all(np.abs(scaled - 1) < 5 * relative**2 + 0.03)

# Contrasts: identical segments, and a wire that stays coherent throughout.
same = chain_conductance(np.repeat(pool[:, None], 16, axis=1)).std()
same_exponent = np.log(same / g_rms) / np.log(16)
assert abs(same_exponent + 1) < 1e-6
coherent = transmission(ENERGY, random_strips(600, 4 * SEG_LENGTH))
coherent_rms = coherent.std()
assert coherent_rms > 3 * chain_rms[1]

# Copper line: rough inputs in SI units.
length, l_phi, side = 5e-6, 200e-9, 30e-9
resistivity, density, temperature = 3e-8, 8.5e28, 0.2
prefactor = 1.0
hbar, kb, charge, mass = const.hbar, const.k, const.e, const.m_e
quantum = charge**2 / const.h
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
v_fermi = hbar * k_fermi / mass
free_path = mass * v_fermi / (density * charge**2 * resistivity)
diffusion = v_fermi * free_path / 3
tau_phi = l_phi**2 / diffusion


def thermal_length(temp):
    return np.sqrt(hbar * diffusion / (kb * temp))


l_thermal = thermal_length(temperature)
energy_ratio = (l_phi / l_thermal) ** 2  # k_B T / (hbar D / L_phi^2)
n_seg = length / l_phi
resistance = resistivity * length / side**2
conductance = 1 / resistance
seg_resistance = resistance / n_seg
seg_dg = prefactor * quantum
seg_dr = seg_resistance**2 * seg_dg
wire_dr = np.sqrt(n_seg) * seg_dr
wire_dg = seg_dg * (l_phi / length) ** 1.5
assert abs(wire_dr / resistance**2 / wire_dg - 1) < 1e-12
assert free_path < l_phi and side < l_phi < l_thermal

# Thermal averaging of the strip conductance for narrow and wide windows.
velocity = np.sqrt(4 - (ENERGY - mode_energy[open_modes]) ** 2)
states = np.sum(1 / (np.pi * velocity))  # per length, energy and spin
g_bulk = 1 / (1 / g_mean - 1 / channels)
strip_scale = g_bulk / (2 * np.pi * states * SEG_LENGTH)  # hbar D / length^2
quantile = (np.arange(9) + 0.5) / 9
offsets = np.log(quantile / (1 - quantile))  # equal weights under -df/dE; nine energies are too few for the wide window and overestimate its rms ratio (about 0.41 when converged)
strips = random_strips(300, SEG_LENGTH)


def thermal_reduction(kt_over_scale):
    kt = kt_over_scale * strip_scale
    values = np.array([transmission(ENERGY + kt * u, strips) for u in offsets])
    return values.mean(axis=0).std() / values[4].std()


narrow = thermal_reduction(energy_ratio)
wide = thermal_reduction(20.0)
assert narrow > 0.95
assert wide < 0.8


# Thermal factor of one interference term with path-time difference t.
def thermal_factor(time):
    x = np.pi * kb * temperature * time / hbar
    return x / np.sinh(x)


for multiple in (1, 3):
    phase = kb * temperature * multiple * tau_phi / hbar
    integral = quad(lambda u: np.cos(phase * u) / (4 * np.cosh(u / 2) ** 2),
                    -60, 60, limit=300, points=[0])[0]
    assert abs(integral - thermal_factor(multiple * tau_phi)) < 1e-8

# Correlated neighbours: sum the covariance matrix and compare with the formula.
neighbour = 0.25


def correlation_factor(n):
    return np.sqrt(1 + 2 * neighbour * (n - 1) / n)


for n in (2, 25, 100):
    covariance = np.eye(n) + neighbour * (np.eye(n, k=1) + np.eye(n, k=-1))
    assert abs(np.sqrt(covariance.sum() / n) - correlation_factor(n)) < 1e-12

bias = kb * temperature / charge
signal = bias / resistance * wire_dr
johnson = np.sqrt(4 * kb * temperature * resistance)
localization = length * conductance / quantum

print("STRIP SIMULATION (g per spin, units e^2/h)")
print(f"strip width, segment length: {WIDTH}, {SEG_LENGTH} sites")
print(f"energy, disorder width: {ENERGY}, {DISORDER} hopping units")
print(f"open channels: {channels}; clean transmission: {clean:.6f}")
print(f"segment mean g: {g_mean:.3f}")
print(f"segment rms g: {g_rms:.3f}; rms/mean: {relative:.3f}")
for n, value, ratio in zip(numbers, chain_rms, scaled):
    print(f"N={n}: rms g = {value:.5f}; rms*N^1.5/segment rms = {ratio:.3f}")
print(f"fitted exponent, independent segments: {exponent:.3f}")
print(f"exponent, identical segments: {same_exponent:.3f}")
print(f"coherent wire of 4 segment lengths: mean g = {coherent.mean():.3f}")
print(f"coherent wire of 4 segment lengths: rms g = {coherent_rms:.3f}")
print(f"rms ratio, thermal window kT/scale = {energy_ratio:.3f}: {narrow:.4f}")
print(f"rms ratio from nine energies (not converged), thermal window kT/scale = 20: {wide:.3f}")
print("COPPER LINE (rough inputs)")
print(f"length: {length*1e6:.1f} um; side: {side*1e9:.0f} nm")
print(f"L_phi: {l_phi*1e9:.0f} nm; temperature: {temperature:.1f} K")
print(f"resistivity: {resistivity*1e8:.1f} uOhm cm")
print(f"electron density: {density:.2e} m^-3; C: {prefactor:.1f}")
print(f"Fermi velocity: {v_fermi:.3e} m/s")
print(f"mean free path: {free_path*1e9:.1f} nm")
print(f"diffusion constant: {diffusion*1e4:.1f} cm^2/s")
print(f"coherence time: {tau_phi*1e12:.2f} ps")
print(f"thermal length: {l_thermal*1e9:.0f} nm")
print(f"number of segments: {n_seg:.1f}; N^1.5: {n_seg**1.5:.1f}")
print(f"e^2/h: {quantum*1e6:.3f} uS")
print(f"wire resistance: {resistance:.2f} Ohm; G: {conductance*1e3:.3f} mS")
print(f"segment resistance: {seg_resistance:.3f} Ohm")
print(f"segment rms dR: {seg_dr*1e3:.3f} mOhm")
print(f"wire rms dR: {wire_dr*1e3:.3f} mOhm")
print(f"wire rms dG: {wire_dg*1e6:.4f} uS = {wire_dg/quantum:.5f} e^2/h")
print(f"wire dG/G: {wire_dg/conductance:.2e}")
print(f"wire rms dG at twice the length: {wire_dg*2**-1.5*1e6:.4f} uS")
print("NEGLECTED EFFECTS AND LIMITS")
print(f"thermal factor at tau_phi: {thermal_factor(tau_phi):.4f}")
print(f"thermal factor at 3 tau_phi: {thermal_factor(3*tau_phi):.4f}")
print(f"rms factor for neighbour correlation {neighbour}: "
      f"{correlation_factor(n_seg):.3f}")
print(f"segment dG/G (nonlinearity): {seg_dg*seg_resistance:.2e}")
print(f"localization scale L*G/(e^2/h): {localization*1e6:.0f} um")
print(f"bias k_B T/e: {bias*1e6:.2f} uV; signal there: {signal*1e9:.3f} nV")
print(f"Johnson noise: {johnson*1e9:.4f} nV/sqrt(Hz)")
print(f"thermal length at 4 K: {thermal_length(4)*1e9:.0f} nm")
print(f"thermal length at 300 K: {thermal_length(300)*1e9:.1f} nm")
print("OK")
```

Running it gives:

```
STRIP SIMULATION (g per spin, units e^2/h)
strip width, segment length: 10, 30 sites
energy, disorder width: 0.5, 1.5 hopping units
open channels: 8; clean transmission: 8.000000
segment mean g: 2.543
segment rms g: 0.379; rms/mean: 0.149
N=2: rms g = 0.13630; rms*N^1.5/segment rms = 1.018
N=4: rms g = 0.04908; rms*N^1.5/segment rms = 1.037
N=8: rms g = 0.01752; rms*N^1.5/segment rms = 1.047
N=16: rms g = 0.00612; rms*N^1.5/segment rms = 1.034
N=32: rms g = 0.00221; rms*N^1.5/segment rms = 1.055
fitted exponent, independent segments: -1.490
exponent, identical segments: -1.000
coherent wire of 4 segment lengths: mean g = 0.655
coherent wire of 4 segment lengths: rms g = 0.338
rms ratio, thermal window kT/scale = 0.091: 0.9986
rms ratio from nine energies (not converged), thermal window kT/scale = 20: 0.468
COPPER LINE (rough inputs)
length: 5.0 um; side: 30 nm
L_phi: 200 nm; temperature: 0.2 K
resistivity: 3.0 uOhm cm
electron density: 8.50e+28 m^-3; C: 1.0
Fermi velocity: 1.575e+06 m/s
mean free path: 21.9 nm
diffusion constant: 115.0 cm^2/s
coherence time: 3.48 ps
thermal length: 663 nm
number of segments: 25.0; N^1.5: 125.0
e^2/h: 38.740 uS
wire resistance: 166.67 Ohm; G: 6.000 mS
segment resistance: 6.667 Ohm
segment rms dR: 1.722 mOhm
wire rms dR: 8.609 mOhm
wire rms dG: 0.3099 uS = 0.00800 e^2/h
wire dG/G: 5.17e-05
wire rms dG at twice the length: 0.1096 uS
NEGLECTED EFFECTS AND LIMITS
thermal factor at tau_phi: 0.9865
thermal factor at 3 tau_phi: 0.8870
rms factor for neighbour correlation 0.25: 1.217
segment dG/G (nonlinearity): 2.58e-04
localization scale L*G/(e^2/h): 774 um
bias k_B T/e: 17.23 uV; signal there: 0.890 nV
Johnson noise: 0.0429 nV/sqrt(Hz)
thermal length at 4 K: 148 nm
thermal length at 300 K: 17.1 nm
OK
```
